\section{Thermionic-field emission through a uniform-field nitride barrier}

\subsection{Model, conventions and result}

A metal fills the half-space $x<0$ and an n-type nitride semiconductor fills $x>0$. Energies are measured from the Fermi level of the metal, $q>0$ is the elementary charge, $k$ is Boltzmann's constant, $T$ is the temperature and $\beta=1/kT$. The barrier height $\phi_B$ is an energy, namely that of the conduction-band edge at the interface. Under reverse bias an electric field of magnitude $F$ drives electrons away from the metal. The field is taken as uniform, so that the band edge forms the triangular barrier
\begin{equation}
U(x)=\phi_B-qFx .
\label{eq:U}
\end{equation}
The model contains no image potential, no traps and no scattering, and $\phi_B$ is independent of $F$ and $T$.

The electrons are independent and have two spin states. In the semiconductor they occupy one isotropic parabolic band of mass $m$, whose dispersion is continued to imaginary wave numbers below the band edge. The interface is planar and conserves the spin and the transverse wave vector $\mathbf K$. The total energy is written $E+\hbar^2K^2/2m$, which defines the longitudinal energy $E$. Its depth below the barrier top is
\begin{equation}
\Delta=\phi_B-E ,
\end{equation}
so that $\Delta=0$ marks the top and $\Delta=\phi_B$ the metal Fermi level.

The metal is in equilibrium, with the occupation $f(E)=1/(1+e^{\beta E})$. The semiconductor states that receive electrons are taken as empty, and every electron that enters them is carried off by the field. There is thus no return current, and $J$ denotes the magnitude of the current density from this one-way transfer. At a given $E$, the occupation summed over spin and transverse motion is, per unit area,
\begin{equation}
n(E)=2\int\frac{d^2K}{(2\pi)^2}\,f\!\left(E+\frac{\hbar^2K^2}{2m}\right)
=\frac{mkT}{\pi\hbar^2}\ln\left(1+e^{-\beta E}\right).
\label{eq:supply}
\end{equation}
The second form follows on taking $\hbar^2K^2/2m$ as the variable of integration.

The field defines an energy and a length,
\begin{equation}
E_0=\left(\frac{q^2\hbar^2F^2}{2m}\right)^{1/3},\qquad
\ell=\frac{E_0}{qF},\qquad \frac{\hbar^2}{2m\ell^2}=E_0 .
\label{eq:scales}
\end{equation}
We also use the abbreviations
\begin{equation}
b=\beta E_0,\qquad
S=\frac{b^3}{12}=\frac{(q\hbar F)^2}{24m(kT)^3},\qquad
N_C=2\left(\frac{mkT}{2\pi\hbar^2}\right)^{3/2},
\label{eq:S}
\end{equation}
where $N_C$ is the effective density of states of the conduction band. The result to be derived is
\begin{equation}
J=qN_C\,v\,\exp\left[-\frac{\phi_B}{kT}+\frac{(q\hbar F)^2}{24m(kT)^3}\right],
\label{eq:result}
\end{equation}
in which the velocity $v$ describes the interface and has no exponential dependence on $F$ or $T$. Route 1 obtains it from a stationary scattering problem and an integral over energy. Route 2 obtains it from a transition rate and a path integral in imaginary time. Each route supplies its own conditions on the energy at which the electrons cross.

\subsection{Route 1: stationary scattering and Laplace's method}

\subsubsection*{Transmission probability}

With the coordinate $z=\Delta/E_0-x/\ell$ and the scales \eqref{eq:scales}, the longitudinal Schr\"odinger equation in the semiconductor becomes Airy's equation,
\begin{equation}
-\frac{\hbar^2}{2m}\frac{d^2\psi}{dx^2}+U\psi=E\psi
\quad\Longrightarrow\quad
\frac{d^2\psi}{dz^2}=z\psi .
\end{equation}
No electron arrives from the semiconductor, so the solution must be an outgoing wave for $x\to\infty$, that is, for $z\to-\infty$. This selects $\psi=C\chi(z)$ with
\begin{equation}
\chi(z)=\mathrm{Bi}(z)+i\,\mathrm{Ai}(z).
\end{equation}
Let a prime denote $d/dz$ and let $v_0=\hbar/m\ell$. The Wronskian $\mathrm{Ai}\,\mathrm{Bi}'-\mathrm{Ai}'\,\mathrm{Bi}=1/\pi$ gives the transmitted probability flux
\begin{equation}
\frac{\hbar}{m}\,\mathrm{Im}\left(\psi^*\frac{d\psi}{dx}\right)
=-v_0|C|^2\,\mathrm{Im}(\chi^*\chi')=\frac{v_0|C|^2}{\pi}.
\label{eq:flux}
\end{equation}

In the metal the wave is $e^{ik_Mx}+re^{-ik_Mx}$, with a band mass $m_M$ and a normal velocity $v_M=\hbar k_M/m_M$. We take $v_M$ to be the same for all states that contribute to the current. At the abrupt interface we require continuity of $\psi$ and of $d\psi/dx$ divided by the local mass, which conserves the flux. With $\lambda=v_M/v_0$ these two conditions read
\begin{equation}
1+r=C\chi,\qquad 1-r=\frac{i}{\lambda}\,C\chi' ,
\end{equation}
where from here on the Airy functions are taken at the interface, $z=\Delta/E_0$. Adding the two equations gives $C=2/(\chi+i\chi'/\lambda)$. The transmission probability $D$ is the flux \eqref{eq:flux} divided by the incident flux $v_M$. Using the Wronskian once more in the squared modulus of the denominator, we find
\begin{equation}
D=\frac{4\lambda/\pi}
{\lambda^2(\mathrm{Ai}^2+\mathrm{Bi}^2)+\mathrm{Ai}'^2+\mathrm{Bi}'^2+2\lambda/\pi}.
\label{eq:D}
\end{equation}

For $z\gg1$ the functions $\mathrm{Ai}$ and $\mathrm{Ai}'$ decay exponentially, whereas
\begin{equation}
\mathrm{Bi}\simeq\frac{z^{-1/4}}{\sqrt\pi}\,e^{2z^{3/2}/3},\qquad
\mathrm{Bi}'\simeq\frac{z^{1/4}}{\sqrt\pi}\,e^{2z^{3/2}/3}.
\end{equation}
Keeping the two growing terms in the denominator of \eqref{eq:D} gives
\begin{equation}
D\simeq P(u)\exp\left[-\frac43\left(\frac{\Delta}{E_0}\right)^{3/2}\right],
\qquad
P(u)=\frac{4v_Mu}{v_M^2+u^2}.
\label{eq:Dasym}
\end{equation}
Here $u=v_0\sqrt z=\sqrt{2\Delta/m}$, so that $mu/\hbar$ is the decay constant of the wave just inside the barrier. The metal enters through the algebraic factor $P$ and is absent from the exponent.

\subsubsection*{Integral over energy}

A fully occupied one-dimensional channel carries the particle flux $dE/2\pi\hbar$ in the interval $dE$, because the group velocity cancels against the density of states. Summing over channels with \eqref{eq:supply} gives
\begin{equation}
J=\frac{q}{2\pi\hbar}\int dE\,n(E)D
=\frac{qmkT}{2\pi^2\hbar^3}\int dE\,\ln\left(1+e^{-\beta E}\right)D .
\label{eq:Jint}
\end{equation}
Write the logarithm as $e^{-\beta E}R(\beta E)$, with $R(y)=e^y\ln(1+e^{-y})$. The inequalities $X-X^2/2\le\ln(1+X)\le X$ for $X\ge0$ imply
\begin{equation}
1-\tfrac12e^{-y}\le R(y)\le1 .
\label{eq:R}
\end{equation}
We set $R=1$, insert \eqref{eq:Dasym}, and determine below the conditions for both steps. With $\Delta$ as the variable,
\begin{equation}
J\simeq\frac{qmkT}{2\pi^2\hbar^3}\,e^{-\beta\phi_B}\int_0^\infty d\Delta\,P\,e^{g(\Delta)},
\qquad
g(\Delta)=\beta\Delta-\frac43\left(\frac{\Delta}{E_0}\right)^{3/2}.
\label{eq:Jg}
\end{equation}
The first term of $g$ is the gain in occupation on going down from the barrier top, and the second is the loss in transmission. The derivatives are
\begin{equation}
\frac{dg}{d\Delta}=\beta-\frac{2\Delta^{1/2}}{E_0^{3/2}},\qquad
\frac{d^2g}{d\Delta^2}=-\frac{1}{\Delta^{1/2}E_0^{3/2}} .
\end{equation}
The second derivative is negative, so $g$ has a single maximum. It lies at the depth
\begin{equation}
\Delta_*=\frac{\beta^2E_0^3}{4}=\frac{(q\hbar F)^2}{8m(kT)^2}=3S\,kT ,
\label{eq:Dstar}
\end{equation}
and the dominant tunnelling energy is $\phi_B-\Delta_*$. At this depth the occupation term of $g$ equals $3S$ and the tunnelling term equals $-2S$. The height of the maximum and the width $\sigma$ of the peak are therefore given by
\begin{equation}
g(\Delta_*)=S,\qquad
\sigma^2=-\left(\frac{d^2g}{d\Delta^2}\right)^{-1}_{\Delta_*}=2\Delta_*kT=6S(kT)^2 .
\label{eq:sigma}
\end{equation}

The substitution $\Delta=s\Delta_*$ turns the exponent into
\begin{equation}
g=S\left(3s-2s^{3/2}\right),
\label{eq:gs}
\end{equation}
which identifies $S$ as the large parameter of Laplace's method. For $S\gg1$ we expand $g$ to second order about its maximum, take $P$ at the maximum, and extend the Gaussian integral over the whole axis. The integral in \eqref{eq:Jg} becomes $\sqrt{2\pi}\,\sigma P(u_*)e^S$, where
\begin{equation}
u_*=\sqrt{\frac{2\Delta_*}{m}}=\frac{q\hbar F}{2mkT}.
\label{eq:ustar}
\end{equation}
By \eqref{eq:sigma}, $\sqrt{2\pi}\,\sigma=u_*\sqrt{2\pi mkT}$. The factor $\sqrt{2\pi mkT}$ combines with $mkT/2\pi^2\hbar^3$ to give $N_C$, and we obtain
\begin{equation}
J_1=qN_C\,u_*P(u_*)\exp\left(-\beta\phi_B+S\right).
\label{eq:J1}
\end{equation}
This is \eqref{eq:result} with $v=u_*P(u_*)$.

\subsubsection*{Position of the peak}

The peak must first be separated from the barrier top. Equations \eqref{eq:Dstar} and \eqref{eq:sigma} give
\begin{equation}
\frac{\sigma}{\Delta_*}=\sqrt{\frac{2}{3S}},\qquad
\frac{\Delta_*}{E_0}=\left(\frac{3S}{2}\right)^{2/3}.
\end{equation}
The condition $S\gg1$ thus places the peak many widths below the top and also puts it in the range $z\gg1$ of \eqref{eq:Dasym}. The states with $\Delta<E_0$, which include those above the barrier, lie outside that range. Since $D\le1$, they add at most $kTe^{b}$ to the integral in \eqref{eq:Jg}. As $b=(12S)^{1/3}$, this amount vanishes relative to the contribution of the peak when $S$ grows at fixed $P(u_*)$.

The peak must also be separated from the Fermi level, because by \eqref{eq:R} the replacement $R=1$ is justified where $E\gg kT$. Define $\gamma=(\phi_B/\Delta_*)^{1/2}$, so that $\gamma>1$ means a peak above the Fermi level. Putting $s=\gamma^2$ in \eqref{eq:gs} gives the fall of the exponent between the peak and the Fermi level,
\begin{equation}
\Lambda=g(\Delta_*)-g(\phi_B)=S(\gamma-1)^2(2\gamma+1).
\label{eq:Lambda}
\end{equation}
The curvature of $g$ decreases in magnitude with depth, so $\Lambda\le(\phi_B-\Delta_*)^2/2\sigma^2$ for $\gamma>1$. Hence $\gamma>1$ and $\Lambda\gg1$ put the peak many widths above the Fermi level. For $S\gg1$ the width exceeds $kT$, and $R$ is then close to one across the peak. Outside the peak, $R\le1$ prevents the true integrand from exceeding its Boltzmann form.

\subsection{Route 2: transition rate and imaginary-time path integral}

\subsubsection*{Current as a thermal matrix element}

The metal and the semiconductor are now treated as two separate systems joined by a weak coupling. The longitudinal motion in the semiconductor is governed by
\begin{equation}
H=\frac{p^2}{2m}+\phi_B-qFx ,
\end{equation}
with the linear potential continued over the whole $x$ axis. The coupling acts at the interface plane. For each spin and each $\mathbf K$ it is
\begin{equation}
H_T=\sum_\alpha\left(t\,|\alpha\rangle\langle0|+t^*|0\rangle\langle\alpha|\right),
\end{equation}
where $|0\rangle$ is the position eigenstate at $x=0$ and the $|\alpha\rangle$ are metal states. These form a continuum with $\nu$ states per unit energy. The product $|t|^2\nu$ is taken to be independent of energy, $\mathbf K$, field and temperature.

The matrix element between a metal state and an eigenstate $\psi$ of $H$ has the modulus $|t\psi(0)|$. By Fermi's golden rule, which holds to lowest order in the coupling, an empty eigenstate is filled at the rate $w|\psi(0)|^2f$. Here $f$ is taken at the total energy of the state, and
\begin{equation}
w=\frac{2\pi}{\hbar}\,|t|^2\nu
\end{equation}
has the dimension of a velocity. The sum of $|\psi(0)|^2$ over the eigenstates in a unit interval of energy is the local density of states $\rho(E)=\langle0|\delta(E-H)|0\rangle$. Adding the rates of all states and using \eqref{eq:supply}, we have
\begin{equation}
J=qw\int dE\,\rho(E)\,n(E).
\label{eq:Jrho}
\end{equation}

Replace $f$ by the Boltzmann factor, a step whose error is bounded below. Then $n(E)$ becomes $(m/\pi\hbar^2\beta)e^{-\beta E}$, and the integral over the delta function turns $e^{-\beta E}$ into the operator $e^{-\beta H}$:
\begin{equation}
J_2=qw\,n_0(\beta),\qquad
n_0(\beta)=\frac{m}{\pi\hbar^2\beta}\,G(\beta),\qquad
G(\beta)=\langle0|e^{-\beta H}|0\rangle .
\label{eq:JG}
\end{equation}
The quantity $n_0$ is the electron density that the states of $H$ would hold at the interface if they had Boltzmann occupations referred to the metal Fermi level. The task is reduced to finding one diagonal element of $e^{-\beta H}$, for which no eigenfunction is needed.

\subsubsection*{Evaluation of the path integral}

The Feynman--Kac formula expresses $G$ as a sum over paths that leave $x=0$ at the imaginary time $\tau=0$ and return at $\tau=\beta\hbar$:
\begin{equation}
G=\int\mathcal Dx\;e^{-A[x]/\hbar},\qquad
A[x]=\int_0^{\beta\hbar}d\tau\left(\frac m2\dot x^2+\phi_B-qFx\right).
\end{equation}
A dot denotes $d/d\tau$. The action is stationary when $m\ddot x=-qF$, and the solution with the required end points is
\begin{equation}
x_c(\tau)=\frac{qF}{2m}\,\tau\,(\beta\hbar-\tau).
\label{eq:path}
\end{equation}
Write a general path as $x=x_c+\eta$, with $\eta$ vanishing at both ends. The part of the action linear in $\eta$ is, after an integration by parts,
\begin{equation}
\int_0^{\beta\hbar}d\tau\,(m\dot x_c\dot\eta-qF\eta)
=-\int_0^{\beta\hbar}d\tau\,(m\ddot x_c+qF)\,\eta=0 .
\end{equation}
A linear potential produces no term of higher order in $\eta$. The action therefore separates without remainder,
\begin{equation}
A[x]=A[x_c]+\int_0^{\beta\hbar}d\tau\,\frac m2\dot\eta^2 .
\end{equation}
The sum over $\eta$ is the path integral of a free particle with coincident end points. It does not contain the field, and in the momentum representation it equals
\begin{equation}
\int\frac{dp}{2\pi\hbar}\,e^{-\beta p^2/2m}=\left(\frac{m}{2\pi\hbar^2\beta}\right)^{1/2}.
\end{equation}

It remains to evaluate $A[x_c]$. With $\dot x_c=(qF/2m)(\beta\hbar-2\tau)$, the kinetic and potential parts are
\begin{align}
\frac1\hbar\int_0^{\beta\hbar}d\tau\,\frac m2\dot x_c^2
&=\frac{q^2F^2\hbar^2\beta^3}{24m}=S,\\
\frac1\hbar\int_0^{\beta\hbar}d\tau\,(\phi_B-qFx_c)
&=\beta\phi_B-\frac{q^2F^2\hbar^2\beta^3}{12m}=\beta\phi_B-2S .
\end{align}
Their sum is $A[x_c]/\hbar=\beta\phi_B-S$, so that
\begin{equation}
G(\beta)=\left(\frac{m}{2\pi\hbar^2\beta}\right)^{1/2}\exp\left(-\beta\phi_B+S\right).
\label{eq:G}
\end{equation}
The prefactors in \eqref{eq:JG} and \eqref{eq:G} multiply to $N_C$. Hence
\begin{equation}
n_0=N_C\exp\left(-\beta\phi_B+S\right),\qquad
J_2=qN_C\,w\exp\left(-\beta\phi_B+S\right).
\label{eq:J2}
\end{equation}
This is \eqref{eq:result} with $v=w$. The evaluation of $G$ has placed no restriction on the size of $S$.

\subsubsection*{Energies of the transferred electrons}

The longitudinal energies in the current $J_2$ are distributed as $\rho(E)e^{-\beta E}/G$. Their mean and variance follow from derivatives of $\ln G$. Since $S$ is proportional to $\beta^3$,
\begin{align}
\langle E\rangle&=-\frac{\partial\ln G}{\partial\beta}=\phi_B-3S\,kT+\frac{kT}{2},
\label{eq:mean}\\
\langle E^2\rangle-\langle E\rangle^2&=\frac{\partial^2\ln G}{\partial\beta^2}
=\left(6S+\frac12\right)(kT)^2 .
\end{align}
For $S\gg1$ the distribution is thus centred at the depth $3S\,kT$ and has the variance $6S(kT)^2$. These are the values $\Delta_*$ and $\sigma^2$ of Route 1, recovered without a transmission probability.

The stationary path carries the same information. It leaves the interface with the velocity $q\hbar F/2mkT=u_*$, and along it the quantity $U-m\dot x_c^2/2$ keeps the value $\phi_B-\Delta_*$. At $\tau=\beta\hbar/2$ it turns round at
\begin{equation}
x_*=\frac{qF\hbar^2\beta^2}{8m}=\frac{\Delta_*}{qF},
\label{eq:xstar}
\end{equation}
which is the thickness of the barrier at the dominant energy. That energy is therefore the one for which a round trip under the barrier takes the imaginary time $\beta\hbar$.

\subsubsection*{Bound on the error of Boltzmann statistics}

Let $y$ be the total energy of a state divided by $kT$, and let $0\le a\le1$. The Fermi function satisfies $1/(1+e^y)\le e^{-ay}$: for $y\ge0$ it is below $e^{-y}$, and for $y<0$ it is below one. Consequently
\begin{equation}
0\le e^{-y}-\frac1{1+e^y}=\frac{e^{-y}}{1+e^y}\le e^{-(1+a)y}.
\end{equation}
We sum this inequality over all states with the non-negative weights $|\psi(0)|^2$. The right-hand side gives $n_0$ at the inverse temperature $(1+a)\beta$, which is known from \eqref{eq:J2}. The fraction $\xi=1-J/J_2$ by which the current \eqref{eq:Jrho} falls short of $J_2$ then obeys
\begin{equation}
0\le\xi\le(1+a)^{-3/2}\exp\left\{-a\beta\phi_B+S\left[(1+a)^3-1\right]\right\}.
\label{eq:bounda}
\end{equation}
The exponent is convex in $a$ and vanishes at $a=0$, where its slope is $-\beta(\phi_B-\Delta_*)$. It can thus be made negative if and only if $\Delta_*<\phi_B$. Its minimum lies at $(1+a)^2=\phi_B/\Delta_*=\gamma^2$, which is in the allowed range of $a$ for $1<\gamma\le2$. Substituting $a=\gamma-1$ and $\beta\phi_B=3S\gamma^2$ gives
\begin{equation}
\xi\le\gamma^{-3/2}\exp\left[-S(\gamma-1)^2(2\gamma+1)\right]=\gamma^{-3/2}e^{-\Lambda}.
\label{eq:bound}
\end{equation}
The parameter $\Lambda$ of \eqref{eq:Lambda} has reappeared, now in an upper bound on the error. For $\gamma>2$ we have $12S<\beta\phi_B$, and the choice $a=1$ in \eqref{eq:bounda} gives $\xi\le2^{-3/2}\exp(-5\beta\phi_B/12)$.

\subsection{What each route assumes}

\subsubsection*{Shared premises}

Both routes use the barrier \eqref{eq:U}, one parabolic band, independent electrons, conservation of transverse momentum, a metal in equilibrium and empty final states. Both replace the Fermi function by the Boltzmann factor, and for $S\gg1$ both find this justified when $\gamma>1$ and $\Lambda\gg1$. The exponent in \eqref{eq:result} contains $\phi_B$, $m$, $F$ and $T$ and no parameter of either interface model.

\subsubsection*{Premises of Route 1}

Route 1 assumes an abrupt interface with the stated matching conditions and a constant normal velocity $v_M$ in the metal. It makes no expansion in the strength of the coupling, so the ratio $v_M/u_*$ is arbitrary, and it determines the prefactor from $v_M$. It makes two asymptotic approximations, the large-argument form of the Airy functions and Laplace's method. Both rest on $S\gg1$, which is the quantitative form of the requirement that the dominant energy lie below the barrier top. The bare inequality $\Delta_*>0$ is no restriction, since \eqref{eq:Dstar} satisfies it at every nonzero field.

\subsubsection*{Premises of Route 2}

Route 2 assumes a coupling confined to one plane and independent of energy, and it continues the linear potential to $x<0$ in order to define the semiconductor states. It needs no asymptotic expansion in $S$, but it leaves $w$ as a parameter and is of first order in $w$.

The condition for this last step follows from the rate $w|\psi(0)|^2$, which is the decay rate produced by an imaginary potential $-i\hbar w\,\delta(x)/2$. Integrating the Schr\"odinger equation across this potential gives a jump of magnitude $mw/\hbar$ in the logarithmic derivative of $\psi$. Under the barrier the unperturbed logarithmic derivative has the magnitude $mu/\hbar$. For $S\gg1$ the coupling is therefore weak when $w\ll u_*$.

\subsubsection*{Relation between the prefactors}

The eigenfunctions of $H$, normalised to a delta function in energy, are $\mathrm{Ai}(z)/\sqrt{E_0\ell}$, so that $\rho=\mathrm{Ai}^2(\Delta/E_0)/E_0\ell$. Comparison of \eqref{eq:Jrho} with \eqref{eq:Jint} shows that Route 2 amounts to the transmission probability
\begin{equation}
D_2=2\pi\hbar w\rho=\frac{4\pi w}{v_0}\,\mathrm{Ai}^2\!\left(\frac{\Delta}{E_0}\right)
\simeq\frac wu\exp\left[-\frac43\left(\frac{\Delta}{E_0}\right)^{3/2}\right].
\end{equation}
The last form uses $\mathrm{Ai}^2(z)\simeq e^{-4z^{3/2}/3}/4\pi\sqrt z$ for $z\gg1$. It has the exponential of \eqref{eq:Dasym}, with $w/u$ in place of $P$. At given $F$ and $T$, the currents \eqref{eq:J1} and \eqref{eq:J2} coincide for $w=u_*P(u_*)$. This identification respects the weak coupling of Route 2 when $P(u_*)\ll1$, that is, when $v_M$ is much larger or much smaller than $u_*$. For $v_M\ll u_*$ it gives $w\simeq4v_M$, which is independent of $F$ and $T$, as Route 2 assumes. For $v_M\gg u_*$ it gives $w\simeq4u_*^2/v_M\propto(F/T)^2$, so that a constant $w$ reproduces $J_1$ at a single value of $F/T$. For an abrupt interface with comparable velocities, the prefactor has to be taken from Route 1.

\subsubsection*{Range of fields}

The conditions on the dominant energy can be expressed through two fields,
\begin{equation}
F_1=\frac{\sqrt{24m(kT)^3}}{q\hbar},\qquad
F_2=\frac{kT\sqrt{8m\phi_B}}{q\hbar},
\end{equation}
in terms of which $S=(F/F_1)^2$ and $\gamma=F_2/F$. The two routes hold together in the part of the interval $F_1<F<F_2$ where $S\gg1$ and $\Lambda\gg1$. Since $(F_2/F_1)^2=\phi_B/3kT$, such a range requires $\phi_B\gg3kT$. At $F=F_2$ the dominant energy reaches the Fermi level, and the exponent of \eqref{eq:result} equals $-2\phi_B/3kT=-\frac43(\phi_B/E_0)^{3/2}$, the tunnelling exponent of \eqref{eq:Dasym} at that level. For $F>F_2$ the maximum of $g$ lies where the Boltzmann factor exceeds one and cannot represent an occupation, so neither derivation applies.

\subsubsection*{Uniformity of the field}

Consider a fully depleted layer of uniform donor density $N_D$ and relative permittivity $\varepsilon_s$, with the field $F$ at the interface. Poisson's equation adds to \eqref{eq:U} the term
\begin{equation}
U_1(x)=\frac{qFx^2}{2W},\qquad W=\frac{\varepsilon_s\varepsilon_0F}{qN_D},
\end{equation}
where $W$ is the depletion width and $\varepsilon_0$ the vacuum permittivity. To first order, the stationary action changes by the integral of $U_1$ along the unperturbed path, because the displacement of a stationary path contributes at second order. The mean of $x_c^2$ along \eqref{eq:path} is $8x_*^2/15$. With $\beta qFx_*=3S$, the exponent changes by
\begin{equation}
S_1=-\frac1\hbar\int_0^{\beta\hbar}d\tau\,U_1(x_c)=-\frac45\,S\,\frac{x_*}{W}.
\label{eq:S1}
\end{equation}
The uniform field may thus stand for the depletion layer when $|S_1|\ll1$.

\subsection{Model of a Ni contact on n-GaN}

We take $T=300$~K and $F=0.8$~MV/cm. The contact is represented by an assumed barrier height $\phi_B=1.0$~eV, an assumed mass $m$ of $0.2$ free-electron masses and an assumed metal velocity $v_M=1500$~km/s. The following values rest on these assumptions and are those of the model.

\begin{center}
\begin{tabular}{lll}
\hline
Quantity & Symbol & Value\\
\hline
Field energy & $E_0$ & $0.107$ eV\\
Thermal term of the exponent & $\phi_B/kT$ & $38.7$\\
Field term of the exponent & $S$ & $5.88$\\
Dominant depth below the top & $\Delta_*$ & $0.456$ eV\\
Height above the Fermi level & $\phi_B-\Delta_*$ & $0.544$ eV\\
Width of the peak & $\sigma$ & $0.154$ eV\\
Tunnelling distance & $x_*$ & $5.70$ nm\\
Velocity under the barrier & $u_*$ & $896$ km/s\\
Field ratio $F_2/F$ & $\gamma$ & $1.48$\\
Margin to the Fermi level & $\Lambda$ & $5.38$\\
Lower field & $F_1$ & $0.330$ MV/cm\\
Upper field & $F_2$ & $1.18$ MV/cm\\
\hline
\end{tabular}
\end{center}

The field lies between $F_1$ and $F_2$, and the dominant energy is more than two widths from both the barrier top and the Fermi level. The field term of the exponent multiplies the current by $e^S=358$.

Route 1 gives $P(u_*)=1.76$ and, from \eqref{eq:J1}, $J_1=322$~nA/cm$^2$. Numerical integration of \eqref{eq:Jint}, with the transmission probability \eqref{eq:D} and the full logarithm, gives $310$~nA/cm$^2$. The ratio of this value to $J_1$ is $0.963$, which measures the combined effect of the Boltzmann factor and the two asymptotic approximations.

Because $P(u_*)$ exceeds one, this abrupt interface is outside the weak-coupling range of Route 2. For a weakly coupled interface with the same barrier, Route 2 gives $J_2=qwn_0$ with the same exponent, $-\beta\phi_B+S=-32.8$. The bound \eqref{eq:bound} limits the error of Boltzmann statistics to $0.25$ per cent, and numerical integration of \eqref{eq:Jrho} gives a shortfall $\xi$ of $0.040$ per cent.

For a field along the $c$ axis we use the static dielectric constant $\varepsilon_s=10.4$ of wurtzite GaN (compiled value, Ioffe Institute). An assumed donor density $N_D=10^{17}$~cm$^{-3}$ then gives $W=460$~nm. By \eqref{eq:S1} the curvature of the band edge changes the exponent by $S_1=-0.058$, a reduction of the field term $S$ by $0.99$ per cent.